**Three-reading current reversal: cancellation and its limits**

For current polarity $+,-,+$ and equally spaced readings, $(V_1-2V_2+V_3)/4=IR$, where $I$ is the current magnitude and $R$ the channel resistance, for any constant offset and linear drift that do not depend on polarity. The program solves the conditions on the weights symbolically and asserts that the solution is unique and that two readings cannot satisfy them. It builds window-averaged readings by quadrature and asserts the cancellation, the loss of signal without reversal, and the errors caused by curvature, sinusoidal backgrounds and late readings. It also asserts the noise factors by random sampling and the Peltier temperature profile by numerical solution of a one-dimensional fin equation, which leaves out sideways heat flow in the oxide. In the graphene example the signal is 24.97 µV and the offset 40 µV. This offset is artificially large: it assumes 0.8 K between probes 2 µm apart, where a passive chip would have well under 1 mK. The error is 40.3 µV for one reading, 167 nV for a pair and 0.69 nV for the triple. The channel's Johnson noise in the triple is 4.4 nV, larger than the remaining drift error.

## Numerical check

```python
# Result under test: for current polarity +,-,+ and equally spaced readings,
# (V1 - 2 V2 + V3)/4 = I R, whatever the constant offset and linear drift.
# I: current magnitude, R: channel resistance, tau: spacing of reading centres,
# window: averaging time of a reading, background: polarity-independent voltage.
# Electrical signals are in microvolt (nA times kOhm), times in seconds.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq

# Round parameters for graphene on silicon dioxide; delta_T is artificially
# large, since a passive chip has well under 1 mK between the probes
density_cm2 = 1.0e12
mobility_cm2 = 5000.0
length, width, probe_gap = 2.0e-6, 1.0e-6, 1.0e-6   # m
current_nA = 10.0
temperature = 300.0
seebeck_uV = 50.0          # microvolt per kelvin, relative to the leads
delta_T = 0.8              # kelvin, at the middle reading
relax = 60.0               # s
tau, window = 0.5, 0.4     # s
oxide, k_oxide, eps_oxide = 300e-9, 1.4, 3.9
heat_capacity_oxide = 1.6e6    # J/(m^3 K)
k_graphene, thickness = 600.0, 0.335e-9
contact_ohm, cable_F = 5000.0, 300e-12

sheet_ohm = 1 / (density_cm2 * const.e * mobility_cm2)
R_ohm = sheet_ohm * length / width
R_kohm = R_ohm / 1000
signal = current_nA * R_kohm
offset = seebeck_uV * delta_T
slope = -offset / relax

nodes, node_weights = np.polynomial.legendre.leggauss(16)


def window_mean(function, centre):
    t = centre + 0.5 * window * nodes
    return 0.5 * np.sum(node_weights * function(t))


def readings(background, signs=(1, -1, 1), spacing=tau,
             shifts=(0, 0, 0), resistance=lambda t: R_kohm + 0 * t):
    result = []
    for k in range(3):
        centre = (k - 1) * spacing + shifts[k]
        result.append(window_mean(
            lambda t: signs[k] * current_nA * resistance(t) + background(t),
            centre))
    return np.array(result)


def triple(v):
    return (v[0] - 2 * v[1] + v[2]) / 4


def pair(v):
    return (v[0] - v[1]) / 2


# The three conditions fix the weights; two readings cannot satisfy them
a, b, c = sp.symbols("a b c")
solution = sp.linsolve([a + b + c, -a + c, a - b + c - 1], (a, b, c))
quarter = sp.Rational(1, 4)
assert solution == sp.FiniteSet((quarter, -2 * quarter, quarter))
assert sp.linsolve([a + b, -a, a - b - 1], (a, b)) == sp.EmptySet

# Constant plus linear background, both starting polarities, and no reversal
for u0, drift in [(40.0, -0.7), (-300.0, 25.0), (5.0, 90.0)]:
    def line(t):
        return u0 + drift * t
    assert abs(triple(readings(line)) - signal) < 1e-10
    assert abs(triple(readings(line, (-1, 1, -1))) + signal) < 1e-10
    assert abs(triple(readings(line, (1, 1, 1)))) < 1e-10
    assert abs(pair(readings(line)) - signal + drift * tau / 2) < 1e-10
    late = 0.01
    middle_late = triple(readings(line, shifts=(0, late, 0))) - signal
    third_late = triple(readings(line, shifts=(0, 0, late))) - signal
    assert abs(middle_late + drift * late / 2) < 1e-10
    assert abs(third_late - drift * late / 4) < 1e-10

# Linearly drifting resistance gives its middle value
drifting = readings(lambda t: 40 - t,
                    resistance=lambda t: R_kohm * (1 + 0.03 * t))
assert abs(triple(drifting) - signal) < 1e-10

# Curved and sinusoidal backgrounds
curvature = 3.0
curved = triple(readings(lambda t: curvature * t**2 / 2)) - signal
assert abs(curved - curvature * tau**2 / 4) < 1e-10


def sine_gain(frequency):
    def wave(t):
        return np.cos(2 * np.pi * frequency * t + 0.4)
    left = triple(readings(wave)) - signal
    return left / window_mean(wave, 0.0)


for frequency in (0.01, 0.1, 0.37, 1.0):
    expected = -np.sin(np.pi * frequency * tau)**2
    assert abs(sine_gain(frequency) - expected) < 1e-10


# Worked example: exponentially relaxing thermoelectric voltage
def thermal(t):
    return offset * np.exp(-t / relax)


v = readings(thermal)
single_error = v[0] - signal
pair_error = pair(v) - signal
triple_error = triple(v) - signal
long_tau = 10 * tau
long_error = triple(readings(thermal, spacing=long_tau)) - signal
assert abs(triple_error / (offset * tau**2 / (4 * relax**2)) - 1) < 1e-4
# leading correction at the long spacing is (long_tau/relax)^2/12, below 0.1 %
assert abs(long_error / triple_error / 100 - 1) < 2e-3
# curvature changes the pair error by about tau/(2 relax), here 0.4 %
assert abs(pair_error / (-slope * tau / 2) - 1) < 0.01
late = 0.01
late_error = triple(readings(thermal, shifts=(0, late, 0))) - signal

# Noise: window averaging of white noise, then combination of readings
x = np.linspace(0, 1000, 200001)
assert abs(trapezoid(np.sinc(x)**2, x) - 0.5) < 1e-3
rng = np.random.default_rng(7)
noise = rng.normal(size=(3, 400000))
triple_factor = np.sqrt(3 / 8)
pair_factor = np.sqrt(1 / 2)
assert abs(np.std(triple(noise)) / triple_factor - 1) < 0.01
assert abs(np.std(pair(noise)) / pair_factor - 1) < 0.01
johnson = np.sqrt(4 * const.k * temperature * R_ohm)
reading_noise = johnson / np.sqrt(2 * window)

# Gate self-shift: local density falls as channel potential rises
overdrive = (density_cm2 * 1e4 * const.e * oxide
             / (const.epsilon_0 * eps_oxide))


def channel_voltage(drive):
    # drive = I R / overdrive; voltage is also in units of overdrive
    return brentq(lambda y: quad(lambda p: 1 - p, 0, y)[0] - drive,
                  -0.5, 0.5, xtol=1e-15)


drive = 0.02
plus, minus = channel_voltage(drive), channel_voltage(-drive)
assert abs((plus + minus) / 2 / (drive**2 / 2) - 1) < 0.002
kept = triple(np.array([plus, minus, plus]))
assert abs((kept - drive) / (drive**3 / 2) - 1) < 0.002
real_drive = signal * 1e-6 / overdrive

# Peltier heat at the current contacts: fin with leakage straight down through
# the oxide; sideways flow there is left out, so the voltages are rough estimates
current = current_nA * 1e-9
seebeck = seebeck_uV * 1e-6
peltier_heat = seebeck * temperature * current
sheet_k = k_graphene * thickness
healing = np.sqrt(sheet_k * oxide / k_oxide)
scale_T = peltier_heat * healing / (sheet_k * width)
half_probe = length / 2 / healing
half_total = (length / 2 + probe_gap) / healing
probe_dT = 2 * scale_T * np.sinh(half_probe) / np.cosh(half_total)
contact_dT = 2 * scale_T * np.tanh(half_total)
mesh = np.linspace(0, half_total, 400)
fin = solve_bvp(lambda s, y: np.vstack((y[1], y[0])),
                lambda left, right: np.array([left[0], right[1] - 1]),
                mesh, np.zeros((2, mesh.size)), tol=1e-8, max_nodes=20000)
assert fin.success
assert abs(2 * scale_T * fin.sol(half_probe)[0] / probe_dT - 1) < 1e-3
assert abs(2 * scale_T * fin.sol(half_total)[0] / contact_dT - 1) < 1e-4
peltier_probe = seebeck * probe_dT
peltier_contact = seebeck * contact_dT

joule_dT = current**2 * R_ohm * oxide / (k_oxide * length * width)
heat_time = oxide**2 * heat_capacity_oxide / k_oxide
electrical_time = (R_ohm + contact_ohm) * cable_F


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("carrier density", density_cm2, "cm^-2")
show("mobility", mobility_cm2, "cm2/Vs")
show("channel length between voltage probes", length * 1e6, "um")
show("channel width", width * 1e6, "um")
show("current magnitude", current_nA, "nA")
show("sheet resistance", sheet_ohm, "ohm", ".1f")
show("channel resistance R", R_ohm, "ohm", ".1f")
show("true signal I R", signal, "uV", ".5f")
show("Seebeck coefficient", seebeck_uV, "uV/K")
show("temperature difference at middle reading", delta_T, "K")
show("thermal relaxation time", relax, "s")
show("thermoelectric offset at middle time", offset, "uV")
show("drift rate at middle time", slope, "uV/s")
show("spacing tau", tau, "s")
show("averaging window", window, "s")
for number, value in enumerate(v, 1):
    show(f"reading V{number}", value, "uV", ".5f")
show("V1 - 2 V2 + V3", v[0] - 2 * v[1] + v[2], "uV", ".5f")
show("three-reading result", triple(v), "uV", ".5f")
show("resistance from three readings", triple(v) / current_nA * 1000,
     "ohm", ".2f")
show("error of V1 alone", single_error, "uV")
show("error of pair (V1-V2)/2", pair_error * 1000, "nV")
show("error of three readings", triple_error * 1000, "nV")
show("relative error, V1 alone", 100 * single_error / signal, "%")
show("relative error, pair", 100 * pair_error / signal, "%")
show("relative error, three readings", 100 * triple_error / signal, "%")
show("longer spacing", long_tau, "s")
show("three-reading error at longer spacing", long_error * 1000, "nV")
show("lateness of middle reading", late * 1000, "ms")
show("three-reading error with late middle", late_error * 1000, "nV")
show("background gain at 0.01 Hz", sine_gain(0.01), "")
show("background gain at 1 Hz", sine_gain(1.0), "")
show("Johnson noise density of channel", johnson * 1e9, "nV/sqrt(Hz)")
show("Johnson noise per reading", reading_noise * 1e9, "nV")
show("noise of three-reading result", triple_factor * reading_noise * 1e9, "nV")
show("noise of pair result", pair_factor * reading_noise * 1e9, "nV")
show("Joule temperature rise", joule_dT, "K")
show("gate overdrive", overdrive, "V")
show("gate self-shift, even part / signal", real_drive / 2, "")
show("gate self-shift, odd part / signal", real_drive**2 / 2, "")
show("electrical settling time constant", electrical_time * 1e6, "us")
show("wait between windows", (tau - window) * 1000, "ms")
show("oxide heat diffusion time", heat_time * 1e6, "us")
show("thermal healing length", healing * 1e6, "um")
show("gap from current contact to voltage probe", probe_gap * 1e6, "um")
show("Peltier voltage at actual probes", peltier_probe * 1e9, "nV")
show("Peltier voltage if probed at contacts", peltier_contact * 1e9, "nV")
show("Peltier at contacts / signal of probe section alone",
     100 * peltier_contact * 1e6 / signal, "%")
print("checks complete")
```

Printed output:

```
carrier density: 1e+12 cm^-2
mobility: 5000 cm2/Vs
channel length between voltage probes: 2 um
channel width: 1 um
current magnitude: 10 nA
sheet resistance: 1248.3 ohm
channel resistance R: 2496.6 ohm
true signal I R: 24.96604 uV
Seebeck coefficient: 50 uV/K
temperature difference at middle reading: 0.8 K
thermal relaxation time: 60 s
thermoelectric offset at middle time: 40 uV
drift rate at middle time: -0.6667 uV/s
spacing tau: 0.5 s
averaging window: 0.4 s
reading V1: 65.30084 uV
reading V2: 15.03404 uV
reading V3: 64.63416 uV
V1 - 2 V2 + V3: 99.86692 uV
three-reading result: 24.96673 uV
resistance from three readings: 2496.67 ohm
error of V1 alone: 40.33 uV
error of pair (V1-V2)/2: 167.4 nV
error of three readings: 0.6944 nV
relative error, V1 alone: 161.6 %
relative error, pair: 0.6704 %
relative error, three readings: 0.002782 %
longer spacing: 5 s
three-reading error at longer spacing: 69.48 nV
lateness of middle reading: 10 ms
three-reading error with late middle: 4.028 nV
background gain at 0.01 Hz: -0.0002467
background gain at 1 Hz: -1
Johnson noise density of channel: 6.431 nV/sqrt(Hz)
Johnson noise per reading: 7.191 nV
noise of three-reading result: 4.403 nV
noise of pair result: 5.084 nV
Joule temperature rise: 2.675e-08 K
gate overdrive: 13.92 V
gate self-shift, even part / signal: 8.968e-07
gate self-shift, odd part / signal: 1.609e-12
electrical settling time constant: 2.249 us
wait between windows: 100 ms
oxide heat diffusion time: 0.1029 us
thermal healing length: 0.2075 um
gap from current contact to voltage probe: 1 um
Peltier voltage at actual probes: 0.1251 nV
Peltier voltage if probed at contacts: 15.49 nV
Peltier at contacts / signal of probe section alone: 0.06204 %
checks complete
```
